# Saddle-Point Barrier of a Small Circular Patch on a Depleted Semiconductor: verification in Python

```python
# Result under test: a small circular low-barrier patch on a depleted
# semiconductor gives a saddle-point barrier lowered by
#     lowering = 3 * (pi * N * drop * R^2 * V / kappa)^(1/3)   (atomic units)
# N: donor density, drop: local reduction of the contact barrier on the patch,
# R: patch radius, V: band bending, kappa: dielectric constant.
# Numerical work uses eV and nm. Energies are electron energies; z points from
# the metal into the semiconductor and rho is the distance from the patch axis.
import numpy as np
from scipy import constants as const
from scipy import sparse
from scipy.integrate import quad, dblquad
from scipy.optimize import minimize_scalar
from scipy.sparse.linalg import spsolve
from scipy.special import expit

# ---------- inputs: rough typical values and round patch parameters ----------
kappa = 12.0
donors_cm3 = 1.0e16
temperature = 300.0
barrier = 0.75
gap = 1.1
mass_long, mass_trans, valleys = 0.92, 0.19, 6
R = 3.0
drop = 0.30

# ---------- derived material quantities ----------
kT = const.k * temperature / const.e
donors = donors_cm3 * 1e-21                                   # nm^-3
curvature = const.e * donors_cm3 * 1e6 / (kappa * const.epsilon_0) * 1e-18
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9       # eV nm
mass_dos = (valleys**2 * mass_long * mass_trans**2) ** (1 / 3)
nc_cm3 = 2e-6 * (2 * np.pi * mass_dos * const.m_e * const.k * temperature
                 / const.h**2) ** 1.5
fermi_depth = kT * np.log(nc_cm3 / donors_cm3)
bending = barrier - fermi_depth
bohr = const.physical_constants["Bohr radius"][0] * 1e9
hartree = const.physical_constants["Hartree energy in eV"][0]


def cube_root_law(v):
    """Limiting formula evaluated in atomic units, returned in eV."""
    product = (np.pi * donors * bohr**3 * (drop / hartree)
               * (R / bohr) ** 2 * (v / hartree) / kappa)
    return 3 * product ** (1 / 3) * hartree


def disk_lowering(field):
    """Closed form for a finite pinched-off disk in a uniform field."""
    q = (field * R / drop) ** (2 / 3)
    return drop * (1 - (1 - q) ** 1.5)


# ---------- patch potential by quadrature over the disk ----------
nodes, weights = np.polynomial.legendre.leggauss(48)
source_r = 0.5 * R * (nodes + 1)
source_w = 0.5 * R * weights
angles = 2 * np.pi * np.arange(64) / 64


def patch_energy(rho, z):
    s = source_r[:, None]
    dist2 = rho**2 + s**2 - 2 * rho * s * np.cos(angles) + z**2
    ring = np.mean(dist2 ** -1.5, axis=1) * 2 * np.pi
    return -drop * z / (2 * np.pi) * np.sum(source_w * source_r * ring)


def numerical_saddle(field):
    scale = (drop * R**2 / field) ** (1 / 3)
    found = minimize_scalar(lambda z: field * z - patch_energy(0.0, z),
                            bounds=(0.2 * R, 3 * scale), method="bounded",
                            options={"xatol": 1e-8})
    return found.x, found.fun


for ratio in (0.01, 0.1, 0.5, 0.8):
    trial_field = ratio * drop / R
    z_num, low_num = numerical_saddle(trial_field)
    scale = (drop * R**2 / trial_field) ** (1 / 3)
    assert abs(z_num / np.sqrt(scale**2 - R**2) - 1) < 1e-4
    assert abs(low_num / disk_lowering(trial_field) - 1) < 1e-6

# Beyond pinch-off the energy falls all the way from the metal: no saddle.
z_scan = np.linspace(0.1 * R, 5 * R, 200)
open_patch = [-1.2 * drop / R * z + patch_energy(0.0, z) for z in z_scan]
assert np.all(np.diff(open_patch) < 0)

# First finite-radius correction: relative reduction q/4.
small_field = 1e-3 * drop / R
q_small = (1e-3) ** (2 / 3)
dipole_limit = 1.5 * (drop * R**2) ** (1 / 3) * small_field ** (2 / 3)
radius_coeff = (1 - numerical_saddle(small_field)[1] / dipole_limit) / q_small
assert abs(radius_coeff - 0.25) < 0.005

# First band-curvature correction: relative reduction L/(3W).
l_over_w = 0.01
bent = minimize_scalar(lambda s: s + 0.5 / s**2 - 0.5 * l_over_w * s**2,
                       bounds=(0.3, 3), method="bounded",
                       options={"xatol": 1e-9})
curve_coeff = (1 - bent.fun / 1.5) / l_over_w
assert abs(curve_coeff - 1 / 3) < 0.005

# ---------- example: field, saddle position and curvatures ----------
width = np.sqrt(2 * bending / curvature)
field = 2 * bending / width
length = (drop * R**2 / field) ** (1 / 3)
z_saddle = np.sqrt(length**2 - R**2)
q_example = (R / length) ** 2
assert abs(cube_root_law(bending) / (1.5 * field * length) - 1) < 1e-6


def energy(rho, z):
    return -field * z + patch_energy(rho, z)


step = 0.02 * length
centre = energy(0.0, z_saddle)
axial_num = (energy(0.0, z_saddle + step) + energy(0.0, z_saddle - step)
             - 2 * centre) / step**2
radial_num = 2 * (energy(step, z_saddle) - centre) / step**2
axial = -3 * field * z_saddle / length**2
radial = 1.5 * field * z_saddle / length**2
assert abs(axial_num / axial - 1) < 5e-3
assert abs(radial_num / radial - 1) < 5e-3
plane = [energy(rho, z_saddle) for rho in np.linspace(0, 8 * length, 100)]
assert np.all(np.diff(plane) > 0)


# ---------- full nonlinear Poisson-Boltzmann solution ----------
def stretched_grid(spacing, fine_end, growth, end):
    points = list(spacing * np.arange(int(round(fine_end / spacing)) + 1))
    while points[-1] < end:
        spacing *= growth
        points.append(points[-1] + spacing)
    return np.array(points)


def full_solution(v):
    """Return barrier lowering and saddle distance from the 3D solution."""
    w = np.sqrt(2 * v / curvature)
    debye = np.sqrt(kT / curvature)
    faces = stretched_grid(R / 10, 2 * R, 1.10, 1.5 * w)
    z = stretched_grid(R / 8, 6 * R, 1.05, w + 8 * debye)
    rho = 0.5 * (faces[1:] + faces[:-1])
    area = np.pi * np.diff(faces**2)
    height = 0.5 * (z[2:] - z[:-2])
    link_r = 2 * np.pi * faces[1:-1] / np.diff(rho)
    diag_r = np.zeros(len(rho))
    diag_r[:-1] += link_r
    diag_r[1:] += link_r
    lap_r = sparse.diags([-link_r, diag_r, -link_r], [-1, 0, 1])
    link_z = 1 / np.diff(z)
    lap_z = sparse.diags([-link_z[1:-1], link_z[:-1] + link_z[1:],
                          -link_z[1:-1]], [-1, 0, 1])
    matrix = (sparse.kron(lap_r, sparse.diags(height))
              + sparse.kron(sparse.diags(area), lap_z)).tocsc()
    surface = np.where(rho < R, v - drop, v)
    source = np.zeros((len(rho), len(height)))
    source[:, 0] = area * surface * link_z[0]
    source = source.ravel()
    charge = curvature * np.kron(area, height)
    start = v * np.clip(1 - z[1:-1] / w, 0, None) ** 2
    u = np.tile(start, len(rho))
    for _ in range(60):
        electrons = np.exp(-u / kT)
        residual = matrix @ u + charge * (1 - electrons) - source
        jacobian = matrix + sparse.diags(charge * electrons / kT)
        new = np.maximum(u - spsolve(jacobian.tocsc(), residual), 0)
        change = np.max(np.abs(new - u))
        u = new
        if change < 1e-8:
            break
    assert change < 1e-8
    axis = u.reshape(len(rho), -1)[0]
    top = int(np.argmax(axis))
    assert 0 < top < len(axis) - 1
    zt = z[1:-1]
    a, b, c = np.polyfit(zt[top - 1:top + 2] - zt[top],
                         axis[top - 1:top + 2], 2)
    return v - (c - b**2 / (4 * a)), zt[top] - b / (2 * a)


def refined_lowering(v):
    """Finite disk, band curvature and mobile-carrier tail included."""
    f = np.sqrt(2 * curvature * (v - kT))
    zs2 = (drop * R**2 / f) ** (2 / 3) - R**2
    return disk_lowering(f) - 0.5 * curvature * zs2


sweep = []
for factor in (1, 3, 8):
    v = factor * bending
    low_full, z_full = full_solution(v)
    sweep.append((v, cube_root_law(v), refined_lowering(v), low_full, z_full))
    assert abs(refined_lowering(v) / low_full - 1) < 0.015
    assert abs(cube_root_law(v) / low_full - 1) < 0.09
exponent = np.log(sweep[2][3] / sweep[0][3]) / np.log(8)
assert abs(exponent - 1 / 3) < 0.02

# ---------- size of neglected effects ----------
z_line = np.linspace(0.3, 60, 60000)
image = -coulomb / (4 * kappa * z_line)
on_patch = (-field * z_line + image
            - drop * (1 - z_line / np.sqrt(z_line**2 + R**2)))
image_patch = -np.max(on_patch)
image_away = -np.max(-field * z_line + image)
assert abs(image_away / np.sqrt(coulomb * field / kappa) - 1) < 1e-4

hbar2_over_m = const.hbar**2 / (const.m_e * const.e) * 1e18   # eV nm^2


def quantum_factor(mass_z, mass_x, mass_y):
    """Tunnelling times transverse quantization, relative to classical."""
    x = np.sqrt(hbar2_over_m / mass_z * abs(axial)) / kT
    tunnel = quad(lambda t: np.exp(-t) * expit(2 * np.pi * t / x),
                  -30, 60, points=[0], limit=200)[0]
    assert abs(tunnel / (0.5 * x / np.sin(0.5 * x)) - 1) < 1e-5
    total = tunnel
    for mass in (mass_x, mass_y):
        y = np.sqrt(hbar2_over_m / mass * radial) / kT
        levels = y * np.sum(np.exp(-(np.arange(2000) + 0.5) * y))
        assert abs(levels / (0.5 * y / np.sinh(0.5 * y)) - 1) < 1e-6
        total *= levels
    return tunnel, total


tunnel_light, total_light = quantum_factor(mass_trans, mass_trans, mass_long)
tunnel_heavy, total_heavy = quantum_factor(mass_long, mass_trans, mass_trans)


# Random donors: variance integral of the screened Coulomb energy, unit depth.
def donor_kernel(cosine, r):
    return 2 * np.pi * (1 - r / np.sqrt(r**2 + 4 * r * cosine + 4)) ** 2


variance = (dblquad(donor_kernel, 0, 1, -1, 1)[0]
            + dblquad(donor_kernel, 1, np.inf, lambda r: -1 / r, 1)[0])
assert abs(variance / (4 * np.pi) - 1) < 1e-4
donor_rms = coulomb / kappa * np.sqrt(variance * donors * z_saddle)
holes_ratio = nc_cm3 * np.exp(-(gap - barrier) / kT) / donors_cm3
electrons_ratio = nc_cm3 * np.exp(-(barrier - drop) / kT) / donors_cm3
assert holes_ratio < 0.05 and electrons_ratio < 0.05

# ---------- printed results ----------
print(f"dielectric constant (rough): {kappa:.0f}")
print(f"donor density (rough): {donors_cm3:.1e} cm^-3")
print(f"temperature: {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"uniform barrier (rough): {barrier:.2f} eV")
print(f"gap (rough): {gap:.1f} eV")
print(f"masses long, trans (rough): {mass_long:.2f}, {mass_trans:.2f} m_e")
print(f"patch radius: {R:.1f} nm")
print(f"patch barrier drop: {drop:.2f} eV")
print(f"band-edge density of states: {nc_cm3:.3e} cm^-3")
print(f"band edge above Fermi level in bulk: {fermi_depth:.4f} eV")
print(f"band bending at zero bias: {bending:.4f} eV")
print(f"depletion width W: {width:.1f} nm")
print(f"contact field F: {10 * field:.5f} MV/cm")
print(f"pinch-off ratio F R/drop: {field * R / drop:.4f}")
print(f"q = (R/L)^2: {q_example:.4f}")
print(f"length L: {length:.3f} nm")
print(f"saddle distance, disk: {z_saddle:.3f} nm = {10*z_saddle:.2f} angstrom")
print(f"lowering, cube-root law: {cube_root_law(bending):.5f} eV")
print(f"lowering, finite disk: {disk_lowering(field):.5f} eV")
print(f"saddle barrier, cube-root law: {barrier-cube_root_law(bending):.4f} eV")
print(f"saddle barrier, full solution: {barrier - sweep[0][3]:.4f} eV")
print(f"axial curvature: {axial:.4e} eV/nm^2")
print(f"radial curvature: {radial:.4e} eV/nm^2")
print(f"finite-radius coefficient, numerical: {radius_coeff:.4f}")
print(f"band-curvature coefficient, numerical: {curve_coeff:.4f}")
print(f"relative band-curvature correction L/(3W): {length/(3*width):.4f}")
print("bending | law | refined | full lowering (eV) | full saddle (nm)")
for row in sweep:
    print("%.4f | %.5f | %.5f | %.5f | %.3f" % row)
print(f"full lowering ratio for 8 x bending: {sweep[2][3]/sweep[0][3]:.4f}")
print(f"effective exponent, full solution: {exponent:.4f}")
print(f"full lowering / kT: {sweep[0][3] / kT:.3f}")
print(f"Boltzmann factor of full lowering: {np.exp(sweep[0][3] / kT):.2f}")
print(f"lowering with image force, patch: {image_patch:.5f} eV")
print(f"lowering with image force, away: {image_away:.5f} eV")
print(f"contrast left with image force: {image_patch - image_away:.5f} eV")
print(f"tunnelling factor, light axial mass: {tunnel_light:.4f}")
print(f"with transverse levels, light axial: {total_light:.4f}")
print(f"tunnelling factor, heavy axial mass: {tunnel_heavy:.4f}")
print(f"with transverse levels, heavy axial: {total_heavy:.4f}")
print(f"rms donor energy shift at undisturbed saddle: {donor_rms:.5f} eV")
print(f"mean donor spacing N^(-1/3): {donors ** (-1 / 3):.1f} nm")
print(f"donors / density of states: {donors_cm3 / nc_cm3:.2e}")
print(f"holes at contact / donors (estimate): {holes_ratio:.2e}")
print(f"electrons at patch / donors: {electrons_ratio:.2e}")
print(f"opposing field at patch centre: {10 * (drop / R - field):.3f} MV/cm")
print(f"patch drop / gap: {drop / gap:.3f}")
print(f"patch term at depth W: {drop * R**2 / (2 * width**2):.2e} eV")
print("finished without a failed check")
```

Printed output:

```
dielectric constant (rough): 12
donor density (rough): 1.0e+16 cm^-3
temperature: 300 K, kT = 0.02585 eV
uniform barrier (rough): 0.75 eV
gap (rough): 1.1 eV
masses long, trans (rough): 0.92, 0.19 m_e
patch radius: 3.0 nm
patch barrier drop: 0.30 eV
band-edge density of states: 2.744e+19 cm^-3
band edge above Fermi level in bulk: 0.2047 eV
band bending at zero bias: 0.5453 eV
depletion width W: 268.9 nm
contact field F: 0.04055 MV/cm
pinch-off ratio F R/drop: 0.0406
q = (R/L)^2: 0.1180
length L: 8.732 nm
saddle distance, disk: 8.200 nm = 82.00 angstrom
lowering, cube-root law: 0.05312 eV
lowering, finite disk: 0.05152 eV
saddle barrier, cube-root law: 0.6969 eV
saddle barrier, full solution: 0.6998 eV
axial curvature: -1.3085e-03 eV/nm^2
radial curvature: 6.5424e-04 eV/nm^2
finite-radius coefficient, numerical: 0.2504
band-curvature coefficient, numerical: 0.3345
relative band-curvature correction L/(3W): 0.0108
bending | law | refined | full lowering (eV) | full saddle (nm)
0.5453 | 0.05312 | 0.05020 | 0.05024 | 8.395
1.6360 | 0.07661 | 0.07255 | 0.07263 | 6.704
4.3626 | 0.10623 | 0.09929 | 0.09941 | 5.433
full lowering ratio for 8 x bending: 1.9786
effective exponent, full solution: 0.3282
full lowering / kT: 1.943
Boltzmann factor of full lowering: 6.98
lowering with image force, patch: 0.05510 eV
lowering with image force, away: 0.02206 eV
contrast left with image force: 0.03304 eV
tunnelling factor, light axial mass: 1.0335
with transverse levels, light axial: 1.0133
tunnelling factor, heavy axial mass: 1.0068
with transverse levels, heavy axial: 0.9745
rms donor energy shift at undisturbed saddle: 0.00385 eV
mean donor spacing N^(-1/3): 46.4 nm
donors / density of states: 3.64e-04
holes at contact / donors (estimate): 3.62e-03
electrons at patch / donors: 7.56e-05
opposing field at patch centre: 0.959 MV/cm
patch drop / gap: 0.273
patch term at depth W: 1.87e-05 eV
finished without a failed check
```
